# Thickness dependence of direct tunnelling leakage fixes mass times barrier: test program

```python
"""Direct tunnelling through a thin insulating film between equal metal electrodes.

Result under test: the thickness slope S = -d ln T/dt = 2*kappa fixes only the
product mass*barrier, because kappa = sqrt(2*mass*barrier)/hbar. The mixed
derivative D = d^2 ln T/(dt d eps) = 2*mass/(hbar^2*kappa) separates them:
barrier = S/(2D), mass = hbar^2*S*D/4.

Symbols: T transmission at normal incidence (not the leakage summed over k_par),
t film thickness (nm), eps electron energy above the
Fermi level (eV), barrier height above the Fermi level (eV), mass in units of the
free-electron mass, kappa decay constant (1/nm), k_par parallel wave vector (1/nm).
C = 2*m0/hbar^2 in 1/(eV nm^2), so kappa^2 = C*mass*(barrier - eps).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import digamma

C = 2 * sc.m_e / sc.hbar**2 * sc.e * 1e-18
E_FERMI = 5.0        # electrode Fermi energy, eV, round value
M_EL = 1.0           # electrode mass
PHI, MASS, T0 = 2.0, 0.20, 3.0
PAIRS = [(2.0, 0.20), (1.6, 0.25), (2.5, 0.16)]
GAP = 5.7            # rough insulator gap, eV
EPS_OPT = 4.0        # rough optical permittivity
BREAKDOWN = 4.0      # rough breakdown field, MV/cm
KT = sc.k * 300 / sc.e


def transmission(eps, k_par, layers, aniso=1.0):
    """Wave matching with psi and psi'/mass continuous.

    layers: (thickness, barrier, mass) from left to right;
    aniso: normal mass divided by parallel mass inside the film.
    """
    k = np.sqrt(C * M_EL * (E_FERMI + eps) - k_par**2 + 0j)
    psi, flux = 1.0 + 0j, 1j * k / M_EL
    for d, height, mass in reversed(layers):
        kap = np.sqrt(C * mass * (height - eps) + aniso * k_par**2 + 0j)
        ch, sh = np.cosh(kap * d), np.sinh(kap * d)
        psi, flux = (psi * ch - mass / kap * sh * flux,
                     flux * ch - kap / mass * sh * psi)
    incoming = (psi + flux * M_EL / (1j * k)) / 2
    return 1 / np.abs(incoming)**2


def separate(ln_t, t=T0, ht=0.25, he=0.01):
    """Finite differences of ln T(eps, t): slope, mixed derivative, barrier, mass."""
    slope = -(ln_t(0, t + ht) - ln_t(0, t - ht)) / (2 * ht)
    mixed = (ln_t(he, t + ht) - ln_t(-he, t + ht)
             - ln_t(he, t - ht) + ln_t(-he, t - ht)) / (4 * he * ht)
    return slope, mixed, slope / (2 * mixed), slope * mixed / (2 * C)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def conductance(t, phi, mass, eps=0.0, aniso=1.0):
    """Zero-temperature conductance per area, S/cm^2, summed over k_par."""
    k_max = np.sqrt(C * M_EL * (E_FERMI + eps))
    k = 0.5 * k_max * (NODES + 1)
    total = 0.5 * k_max * np.sum(
        WEIGHTS * k * transmission(eps, k, [(t, phi, mass)], aniso))
    return 2 * sc.e**2 / sc.h * total / (2 * np.pi) * 1e14


def conductance_slope(phi, mass, aniso=1.0, h=0.05):
    return -np.log(conductance(T0 + h, phi, mass, aniso=aniso)
                   / conductance(T0 - h, phi, mass, aniso=aniso)) / (2 * h)


def slope_law(kap, t):
    return 2 * kap + (2 * kap * t + 2) / (2 * kap * t + 1) / t


kappa = np.sqrt(C * MASS * PHI)
print(f"film: barrier {PHI:.2f} eV, mass {MASS:.2f} m0, thickness {T0:.1f} nm")
print(f"electrode Fermi energy {E_FERMI:.1f} eV, mass {M_EL:.1f} m0")
print(f"2*m0/hbar^2 = {C:.4f} 1/(eV nm^2)")
print(f"kappa = {kappa:.4f} 1/nm, 2*kappa*t = {2*kappa*T0:.3f}")

# Rival pairs with one product: equal slopes, different energy derivatives.
slopes, conductances, derivatives = [], [], []
for phi, mass in PAIRS:
    def film(eps, t, phi=phi, mass=mass):
        return np.log(transmission(eps, 0.0, [(t, phi, mass)]))
    kap = np.sqrt(C * mass * phi)
    r = (kap / mass) / (np.sqrt(C * M_EL * E_FERMI) / M_EL)
    prefactor = 16 * r**2 / (1 + r**2)**2
    exact = np.exp(film(0, T0))
    assert abs(exact / (prefactor * np.exp(-2 * kap * T0)) - 1) < 1e-5
    s, d, phi_found, mass_found = separate(film)
    assert abs(s / (2 * kap) - 1) < 1e-5
    assert abs(d / (C * mass / kap) - 1) < 1e-3
    assert abs(phi_found / phi - 1) < 1e-3 and abs(mass_found / mass - 1) < 1e-3
    single = (film(0.005, T0) - film(-0.005, T0)) / 0.01
    pre_term = (r**2 - 1) / (r**2 + 1) * (1 / phi + 1 / E_FERMI)
    assert abs(single - kap * T0 / phi - pre_term) < 1e-3
    g = conductance(T0, phi, mass)
    # The closed form freezes the prefactor at k_par = 0: a few percent error.
    closed = (sc.e**2 / (np.pi * sc.h) * prefactor * np.exp(-2 * kap * T0)
              * (kap / (2 * T0) + 1 / (4 * T0**2)) * 1e14)
    assert abs(closed / g - 1) < 0.08
    gs = conductance_slope(phi, mass)
    assert abs(gs / slope_law(kap, T0) - 1) < 0.006
    slopes.append(gs)
    conductances.append(g)
    derivatives.append(single)
    print(f"pair {phi:.1f} eV, {mass:.2f} m0: T = {exact:.3e}, P = {prefactor:.3f}")
    print(f"  S = {s:.4f} 1/nm, D = {d:.4f} 1/(eV nm)")
    print(f"  recovered barrier {phi_found:.4f} eV, mass {mass_found:.4f} m0")
    print(f"  d lnT/d eps at {T0:.0f} nm = {single:.3f} 1/eV, "
          f"prefactor part {pre_term:.3f} 1/eV")
    print(f"  G/A = {g:.3f} S/cm^2 (closed form {closed:.3f}), "
          f"slope {gs:.4f} 1/nm")
assert max(slopes) / min(slopes) - 1 < 0.008
assert max(derivatives) / min(derivatives) > 1.3
g_spread = max(conductances) / min(conductances)
print(f"spread of conductance slopes {100*(max(slopes)/min(slopes)-1):.2f} %")
print(f"largest/smallest G/A = {g_spread:.3f}, same as a thickness error of "
      f"{np.log(g_spread)/slopes[0]:.4f} nm")

kappa_fit = brentq(lambda q: slope_law(q, T0) - slopes[0], 0.5, 10)
assert abs(kappa_fit / kappa - 1) < 0.006
print(f"kappa from leakage slope {kappa_fit:.4f} 1/nm; "
      f"mass*barrier = {kappa_fit**2/C:.4f} m0 eV")
print(f"  without the k_par correction: {(slopes[0]/2)**2/C:.4f} m0 eV")
print(f"single-thickness barrier kappa*t/(d lnT/d eps) = "
      f"{kappa*T0/derivatives[0]:.3f} eV")

# Bias: opaque exponent at normal incidence, tilted barrier, symmetric window.
x_nodes, x_weights = np.polynomial.legendre.leggauss(40)


def chord_ratio(volt):
    energy = 0.5 * volt * x_nodes[:, None]
    tilt = 0.5 * volt * x_nodes[None, :]
    local = np.sqrt(C * MASS * (PHI - energy - tilt))
    action = T0 * local @ x_weights
    return 0.5 * np.sum(x_weights * np.exp(2 * kappa * T0 - action))


c_film = kappa * T0 / PHI
bias_law = 0.1**2 * (c_film**2 + c_film / PHI) / 24
assert abs((chord_ratio(0.1) - 1) / bias_law - 1) < 0.02
print(f"c = kappa*t/barrier = {c_film:.3f} 1/eV")
print(f"chord conductance rise at 0.1 V: {100*(chord_ratio(0.1)-1):.3f} % "
      f"(law {100*bias_law:.3f} %)")
print(f"chord conductance ratio at 1.0 V: {chord_ratio(1.0):.3f}")
print(f"leakage at 0.1 V, ohmic: {0.1*conductances[0]:.3f} A/cm^2")
field = 0.1 / T0 * 10
print(f"field at 0.1 V {field:.3f} MV/cm, rough breakdown {BREAKDOWN:.1f} MV/cm, "
      f"ratio {field/BREAKDOWN:.3f}")

# Temperature: thermal average of the energy-resolved conductance.
z = np.linspace(-28, 28, 449)
g_energy = np.array([conductance(T0, PHI, MASS, eps=v * KT) for v in z])
thermal = np.sum(g_energy / (4 * np.cosh(z / 2)**2)) * (z[1] - z[0])
thermal_ratio = thermal / conductances[0]
c_total = np.log(conductance(T0, PHI, MASS, 0.005)
                 / conductance(T0, PHI, MASS, -0.005)) / 0.01
angle = np.pi * c_total * KT
# The law keeps only the linear term of ln G; its curvature adds about 0.001.
assert abs(thermal_ratio - angle / np.sin(angle)) < 0.003
print(f"d lnG/d eps = {c_total:.3f} 1/eV; G(300 K)/G(0) = {thermal_ratio:.4f} "
      f"(law {angle/np.sin(angle):.4f})")
richardson = 4 * np.pi * sc.m_e * sc.k**2 * sc.e / sc.h**3
g_over = richardson * 300 * sc.e / sc.k * np.exp(-PHI / KT) * 1e-4
assert g_over < 1e-10 * conductances[0]
print(f"emission over the barrier at 300 K (free-electron mass, no reflection): {g_over:.1e} S/cm^2")

# Parallel mass twice the normal mass.
g_aniso = conductance(T0, PHI, MASS, aniso=0.5)
s_aniso = conductance_slope(PHI, MASS, aniso=0.5)
assert abs(s_aniso / slopes[0] - 1) < 0.01
print(f"parallel mass doubled: G ratio {g_aniso/conductances[0]:.3f}, "
      f"slope change {100*(s_aniso/slopes[0]-1):.2f} %")


# Fixed interlayer and thickness roughness.
def with_interlayer(eps, t):
    return np.log(transmission(eps, 0.0, [(0.5, 3.5, 0.40), (t, PHI, MASS)]))


def plain(eps, t):
    return np.log(transmission(eps, 0.0, [(t, PHI, MASS)]))


gh_x, gh_w = np.polynomial.hermite.hermgauss(24)
SIGMA = 0.15


def rough(eps, t):
    values = [transmission(eps, 0.0, [(t + np.sqrt(2) * SIGMA * x, PHI, MASS)])
              for x in gh_x]
    return np.log(np.dot(gh_w, values) / np.sqrt(np.pi))


inter, roughened = separate(with_interlayer), separate(rough)
for found in (inter, roughened):
    assert abs(found[2] / PHI - 1) < 2e-3 and abs(found[3] / MASS - 1) < 2e-3
rough_gain = np.exp(rough(0, T0) - plain(0, T0))
assert abs(rough_gain / np.exp(2 * kappa**2 * SIGMA**2) - 1) < 1e-3
print(f"interlayer 0.5 nm, 3.5 eV, 0.40 m0: T ratio "
      f"{np.exp(with_interlayer(0, T0)-plain(0, T0)):.4f}")
print(f"  recovered barrier {inter[2]:.4f} eV, mass {inter[3]:.4f} m0")
print(f"roughness {SIGMA:.2f} nm: T ratio {rough_gain:.3f}, "
      f"recovered barrier {roughened[2]:.4f} eV")


# Image force between two metal plates, cut off at the electrode band bottom.
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / EPS_OPT


def with_image(eps, t, n=1500):
    a = (np.arange(n) + 0.5) / n
    series = -0.5 * (digamma(1 - a) + digamma(1 + a)) - np.euler_gamma
    height = np.maximum(PHI - coulomb / t * (1 / (4 * a) + series / 2), -E_FERMI)
    return np.log(transmission(eps, 0.0, [(t / n, u, MASS) for u in height]))


image = separate(with_image)
image_shift = coulomb / (2 * T0)
assert abs(image[2] - (PHI - image_shift)) < 0.02
print(f"image force (permittivity {EPS_OPT:.0f}): T ratio "
      f"{np.exp(with_image(0, T0)-plain(0, T0)):.2f}")
print(f"  recovered barrier {image[2]:.3f} eV, mass {image[3]:.4f} m0 "
      f"(estimate {PHI-image_shift:.3f} eV)")


# Two-band barrier: kappa^2 = C*mass*u*(1-u/gap), u = barrier - eps.
def two_band(eps, t):
    local_mass = MASS * (1 - (PHI - eps) / GAP)
    return np.log(transmission(eps, 0.0, [(t, PHI, local_mass)]))


band = separate(two_band)
apparent = PHI * (1 - PHI / GAP) / (1 - 2 * PHI / GAP)
assert abs(band[2] / apparent - 1) < 2e-3
repaired = 0.5 * (GAP + 2 * band[2] - np.sqrt(GAP**2 + 4 * band[2]**2))
assert abs(repaired / PHI - 1) < 2e-3
assert abs(band[2] - PHI) > 5 * abs(image[2] - PHI)
print(f"two-band film, gap {GAP:.1f} eV: S = {band[0]:.4f} 1/nm, "
      f"D = {band[1]:.4f} 1/(eV nm)")
print(f"  parabolic analysis gives {band[2]:.3f} eV, {band[3]:.4f} m0")
print(f"  barrier after two-band correction {repaired:.4f} eV")

# Rough trap model: the energy-averaged transmission through a mid-film level is
# taken as exp(-kappa*t). Prefactors and their thickness dependence are left out;
# they can change the share by more than an order of magnitude and also shift the slope.
share = np.exp(-kappa * T0)


def leaky(t):
    return np.log(np.exp(-2 * kappa * t) + share * np.exp(-kappa * t))


trap_slope = -(leaky(T0 + 0.01) - leaky(T0 - 0.01)) / 0.02
assert abs(trap_slope / (1.5 * kappa) - 1) < 1e-3
print(f"trap-path share equal to direct current: {share:.2e}")
print(f"  slope then {trap_slope:.3f} 1/nm, apparent mass*barrier "
      f"{(trap_slope/2)**2/C:.4f} m0 eV")
print("no test failed")
```

Running it gives:

```
film: barrier 2.00 eV, mass 0.20 m0, thickness 3.0 nm
electrode Fermi energy 5.0 eV, mass 1.0 m0
2*m0/hbar^2 = 26.2468 1/(eV nm^2)
kappa = 3.2402 1/nm, 2*kappa*t = 19.441
pair 2.0 eV, 0.20 m0: T = 1.282e-08, P = 3.556
  S = 6.4804 1/nm, D = 1.6201 1/(eV nm)
  recovered barrier 2.0000 eV, mass 0.2000 m0
  d lnT/d eps at 3 nm = 5.094 1/eV, prefactor part 0.233 1/eV
  G/A = 8.610 S/cm^2 (closed form 8.974), slope 6.8150 1/nm
pair 1.6 eV, 0.25 m0: T = 1.420e-08, P = 3.940
  S = 6.4804 1/nm, D = 2.0251 1/(eV nm)
  recovered barrier 1.6000 eV, mass 0.2500 m0
  d lnT/d eps at 3 nm = 6.177 1/eV, prefactor part 0.101 1/eV
  G/A = 9.754 S/cm^2 (closed form 9.943), slope 6.8219 1/nm
pair 2.5 eV, 0.16 m0: T = 1.059e-08, P = 2.938
  S = 6.4804 1/nm, D = 1.2961 1/(eV nm)
  recovered barrier 2.5000 eV, mass 0.1600 m0
  d lnT/d eps at 3 nm = 4.197 1/eV, prefactor part 0.309 1/eV
  G/A = 6.985 S/cm^2 (closed form 7.416), slope 6.8094 1/nm
spread of conductance slopes 0.18 %
largest/smallest G/A = 1.396, same as a thickness error of 0.0490 nm
kappa from leakage slope 3.2326 1/nm; mass*barrier = 0.3981 m0 eV
  without the k_par correction: 0.4424 m0 eV
single-thickness barrier kappa*t/(d lnT/d eps) = 1.908 eV
c = kappa*t/barrier = 4.860 1/eV
chord conductance rise at 0.1 V: 1.090 % (law 1.086 %)
chord conductance ratio at 1.0 V: 2.706
leakage at 0.1 V, ohmic: 0.861 A/cm^2
field at 0.1 V 0.333 MV/cm, rough breakdown 4.0 MV/cm, ratio 0.083
d lnG/d eps = 4.879 1/eV; G(300 K)/G(0) = 1.0279 (law 1.0267)
emission over the barrier at 300 K (free-electron mass, no reflection): 1.1e-25 S/cm^2
parallel mass doubled: G ratio 1.992, slope change -0.02 %
interlayer 0.5 nm, 3.5 eV, 0.40 m0: T ratio 0.0024
  recovered barrier 2.0000 eV, mass 0.2000 m0
roughness 0.15 nm: T ratio 1.604, recovered barrier 2.0000 eV
image force (permittivity 4): T ratio 8.24
  recovered barrier 1.940 eV, mass 0.2000 m0 (estimate 1.940 eV)
two-band film, gap 5.7 eV: S = 5.2211 1/nm, D = 0.5997 1/(eV nm)
  parabolic analysis gives 4.353 eV, 0.0596 m0
  barrier after two-band correction 2.0000 eV
trap-path share equal to direct current: 6.00e-05
  slope then 4.860 1/nm, apparent mass*barrier 0.2250 m0 eV
no test failed
```
